# Why Image Errors Largely Cancel in Charged-Defect Migration Barriers: a numerical check

```python
"""
Result under test: for a defect of fixed localised charge q in a cubic cell,
the image error of a migration barrier has no 1/L term. What survives is
  2 pi K/(3 eps V) * change of (q Q - p^2)  +  change of B(P)/(2 V).
L, V: cell side and volume; K = e^2/(4 pi eps0); eps: dielectric constant;
Q = integral of rho r^2; p: electric dipole; P: elastic dipole tensor;
B(P): quadratic form set by the elastic constants and the cubic cell.
Image error = periodic energy minus isolated energy. Units: nm, eV, e.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.optimize import brentq
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm


def integer_vectors(limits):
    axes = [np.arange(-m, m + 1) for m in limits]
    grid = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    return grid[np.any(grid != 0, axis=1)].astype(float)


# ---------- electrostatics ----------
def madelung(eta):
    """Ewald sum for a point charge and background in a unit cube."""
    n = integer_vectors((7, 7, 7))
    r = np.linalg.norm(n, axis=1)
    k2 = (2 * np.pi * r) ** 2
    potential = (np.sum(4 * np.pi / k2 * np.exp(-k2 / (4 * eta**2)))
                 + np.sum(erfc(eta * r) / r)
                 - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)
    return -potential


def charge_error(charges, places, width, box, inverse_eps):
    """Periodic minus isolated energy of Gaussian charges, by k sums."""
    charges, places = np.array(charges, float), np.array(places, float)
    box = np.array(box, float)
    kmax = 5.8 / width
    limits = np.ceil(kmax * box / (2 * np.pi)).astype(int)
    k = 2 * np.pi * integer_vectors(limits) / box
    k2 = np.sum(k**2, axis=1)
    rho = np.exp(-1j * (k @ places.T)) @ charges
    weight = np.abs(rho)**2 * np.exp(-k2 * width**2)
    periodic = np.sum(4 * np.pi * weight / k2 * inverse_eps(np.sqrt(k2)))
    periodic /= 2 * np.prod(box)
    x, w = np.polynomial.legendre.leggauss(400)
    kr, w = kmax * (x + 1) / 2, w * kmax / 2
    average = np.zeros_like(kr)
    for qi, ri in zip(charges, places):
        for qj, rj in zip(charges, places):
            d = np.linalg.norm(ri - rj)
            average += qi * qj * np.sinc(kr * d / np.pi)
    average *= np.exp(-(kr * width)**2)
    isolated = np.sum(w * average * inverse_eps(kr)) / np.pi
    return COULOMB * (periodic - isolated)


def moment(charges, places, width):
    """q Q - p^2 for Gaussian charges."""
    c, r = np.array(charges, float), np.array(places, float)
    second = np.sum(c * (np.sum(r**2, axis=1) + 3 * width**2))
    return c.sum() * second - np.sum((c @ r)**2)


eps = 11.7
width = 0.15
lobe_distance = 0.24
k_screen = 10.0
sides = {64: 2 * 0.543, 216: 3 * 0.543, 512: 4 * 0.543}
L0 = sides[216]
diagonal = np.ones(3) / np.sqrt(3)


def uniform(k):
    return np.ones_like(k) / eps


def dispersive(k):
    return 1 / (1 + (eps - 1) / (1 + (k / k_screen)**2))


def pair(distance, direction=diagonal):
    return [-0.5 * distance * direction, 0.5 * distance * direction]


minimum = ([2.0], [np.zeros(3)], width)
saddle = ([1.0, 1.0], pair(lobe_distance), width)
partner_min = ([2.0, -1.0], pair(0.24), width)
partner_sad = ([2.0, -1.0], pair(0.32), width)

alpha = madelung(2.0)
assert abs(alpha - madelung(3.0)) < 1e-10


def leading(q, L):
    return -COULOMB * alpha * q**2 / (2 * eps * L)


def third(state, L):
    return 2 * np.pi * COULOMB * moment(*state) / (3 * eps * L**3)


def error(state, L, screening=uniform):
    return charge_error(*state, (L, L, L), screening)


for state in (minimum, saddle, partner_min, partner_sad):
    rest = error(state, 2 * L0) - leading(sum(state[0]), 2 * L0)
    assert abs(rest / third(state, 2 * L0) - 1) < 0.03
    shifted = (state[0], np.array(state[1]) + [0.3, -0.2, 0.5], width)
    assert abs(moment(*shifted) - moment(*state)) < 1e-12
    assert abs(error(shifted, L0) - error(state, L0)) < 1e-9

# the remainder beyond the third order falls as L^-5
remainder = [error(saddle, L) - leading(2, L) - third(saddle, L)
             for L in (L0, 2 * L0)]
assert 28 < remainder[0] / remainder[1] < 36

# wavevector-dependent screening shifts both states alike
gamma = (eps - 1) / (eps**2 * k_screen**2)
shift_formula = -2 * np.pi * COULOMB * 4 * gamma / L0**3
shifts = [error(s, L0, dispersive) - error(s, L0)
          for s in (minimum, saddle)]
assert np.allclose(shifts, shift_formula, rtol=1e-5, atol=0)

# orientation of the lobes: tetragonal cell against cubic cell
ex, ez = np.eye(3)[0], np.eye(3)[2]


def orientation(L, stretch, first, second):
    box = (L, L, stretch * L)
    return (charge_error([1, 1], pair(lobe_distance, first), width,
                         box, uniform)
            - charge_error([1, 1], pair(lobe_distance, second), width,
                           box, uniform))


tetragonal = orientation(L0, 1.5, ex, ez)
cubic = orientation(L0, 1.0, diagonal, ez)
assert abs(tetragonal) > 5 * abs(cubic)
assert abs(tetragonal / orientation(2 * L0, 1.5, ex, ez) / 8 - 1) < 0.1


# ---------- elasticity ----------
def elastic_w(n, P, c11, c12, c44):
    """(P n) . inverse Christoffel matrix . (P n) for unit vectors n."""
    G = (c12 + c44) * n[:, :, None] * n[:, None, :]
    for i in range(3):
        G[:, i, i] = c44 + (c11 - c44) * n[:, i]**2
    force = n @ P
    answer = np.linalg.solve(G, force[:, :, None])[:, :, 0]
    return np.sum(force * answer, axis=1)


def elastic_form(P, c11, c12, c44):
    """B(P): image error in a fixed cubic cell is B/(2 V)."""
    z, wz = np.polynomial.legendre.leggauss(32)
    phi = 2 * np.pi * np.arange(64) / 64
    zz, pp = np.meshgrid(z, phi, indexing="ij")
    s = np.sqrt(1 - zz**2)
    n = np.stack([s * np.cos(pp), s * np.sin(pp), zz], -1).reshape(-1, 3)
    mean = np.sum(np.repeat(wz, 64) / 128
                  * elastic_w(n, P, c11, c12, c44))
    m = integer_vectors((13, 13, 13))
    m2 = np.sum(m**2, axis=1)
    x = 0.25 * m2
    cutoff = np.exp(-x) * (1 + x + x**2 / 2 + x**3 / 6)
    w = elastic_w(m / np.sqrt(m2)[:, None], P, c11, c12, c44)
    return mean - np.sum((w - mean) * cutoff)


def stiffness_matrix(c11, c12, c44):
    C = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    C[:3, :3] += c12
    return C


def voigt(P):
    return np.array([P[0, 0], P[1, 1], P[2, 2], P[1, 2], P[0, 2], P[0, 1]])


def spring_matrix(n, near, following):
    """Periodic simple cubic spring crystal; last 6 unknowns are strains."""
    sites = np.indices((n, n, n)).reshape(3, -1).T
    count = n**3
    here = np.arange(count)
    bonds = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, 1, 0), (1, -1, 0),
             (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)]
    rows, cols, vals = [], [], []
    for number, bond in enumerate(bonds):
        b = np.array(bond, float)
        u = b / np.linalg.norm(b)
        root = np.sqrt(near if number < 3 else following)
        there = ((sites + np.array(bond)) % n) @ np.array([n * n, n, 1])
        stretch = voigt(np.outer(u, b))
        stretch[3:] = [u[1] * b[2], u[0] * b[2], u[0] * b[1]]
        entries = [(3 * there + c, u[c]) for c in range(3)]
        entries += [(3 * here + c, -u[c]) for c in range(3)]
        entries += [(np.full(count, 3 * count + c), stretch[c])
                    for c in range(6)]
        for column, value in entries:
            if value != 0:
                rows.append(number * count + here)
                cols.append(column)
                vals.append(np.full(count, root * value))
    B = sparse.csr_matrix(
        (np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
        shape=(9 * count, 3 * count + 6))
    return (B.T @ B).tocsr()


def relaxation_energy(A, n, P, free_cell=False):
    """Minimum of u.A.u/2 - f.u, by conjugate gradients."""
    f = np.zeros(3 * n**3 + 6)
    for j, step in enumerate((n * n, n, 1)):
        for c in range(3):
            f[3 * step + c] += P[c, j] / 2
            f[3 * step * (n - 1) + c] -= P[c, j] / 2
    f[-6:] = voigt(P)
    if not free_cell:
        A, f = A[:-6, :-6], f[:-6]
    u, r = np.zeros_like(f), f.copy()
    d, rr = r.copy(), r @ r
    goal = 1e-20 * rr
    for _ in range(3000):
        Ad = A @ d
        step = rr / (d @ Ad)
        u += step * d
        r -= step * Ad
        new = r @ r
        if new < goal:
            break
        d, rr = r + new / rr * d, new
    assert new < goal
    return -0.5 * f @ u


sizes = np.array([8, 12, 16, 20])
P_round = np.eye(3)
P_long = 1.5 * np.eye(3) + 0.6 * (np.ones((3, 3)) - np.eye(3))
lattice_B, theory_B = [], []
for near, following, dipoles in ((0.5, 1.0, (P_round, P_long)),
                                 (1.0, 1.0, (P_round,))):
    moduli = (near + 2 * following, following, following)
    energies = []
    for n in sizes:
        A = spring_matrix(n, near, following)
        energies.append([relaxation_energy(A, n, P) for P in dipoles])
        if n == sizes[0]:
            compliance = np.linalg.inv(stiffness_matrix(*moduli))
            for P, fixed in zip(dipoles, energies[0]):
                gain = voigt(P) @ compliance @ voigt(P) / (2 * n**3)
                free = relaxation_energy(A, n, P, free_cell=True)
                assert abs((fixed - free) / gain - 1) < 1e-6
    powers = np.array([[1, n**-3.0, n**-5.0, n**-7.0] for n in sizes])
    fit = np.linalg.solve(powers, np.array(energies))
    lattice_B += list(2 * fit[1])
    theory_B += [elastic_form(P, *moduli) for P in dipoles]
lattice_B, theory_B = np.array(lattice_B), np.array(theory_B)
assert np.allclose(lattice_B, theory_B, rtol=0.03, atol=0)
change_lattice = lattice_B[1] - lattice_B[0]
change_theory = theory_B[1] - theory_B[0]
assert abs(change_lattice / change_theory - 1) < 0.03
assert abs(theory_B[2] - 1 / 3) < 1e-9     # isotropic: P0^2/C11, C11 = 3

# ---------- worked example ----------
gpa = 1e9 * 1e-27 / const.e                # eV/nm^3 per GPa
moduli_gpa = np.array([166.0, 64.0, 80.0])
moduli = moduli_gpa * gpa
P_min = 4.0 * np.eye(3)
P_sad = 8.0 * np.eye(3) + 3.0 * (np.ones((3, 3)) - np.eye(3))
B_min, B_sad = elastic_form(P_min, *moduli), elastic_form(P_sad, *moduli)
S = np.linalg.inv(stiffness_matrix(*moduli))
S_min = voigt(P_min) @ S @ voigt(P_min)
S_sad = voigt(P_sad) @ S @ voigt(P_sad)

print("Inputs (rough Si constants, round defect parameters)")
print(f"dielectric constant {eps:.1f}; charge +2 e")
print("C11, C12, C44 [GPa]:", *moduli_gpa)
print(f"Gaussian width {width:.2f} nm; lobe distance {lobe_distance:.2f} nm")
print(f"elastic dipole, minimum: diagonal {P_min[0, 0]:.1f} eV")
print(f"elastic dipole, saddle: diagonal {P_sad[0, 0]:.1f} eV,"
      f" off-diagonal {P_sad[0, 1]:.1f} eV")
print(f"Madelung constant, cubic cell: {alpha:.6f}")
print(f"qQ-p^2 minimum, saddle [e^2 nm^2]: {moment(*minimum):.4f},"
      f" {moment(*saddle):.4f}")
print(f"B minimum, saddle [eV nm^3]: {B_min:.5f}, {B_sad:.5f}")
totals = {}
for atoms, L in sides.items():
    e_min, e_sad = error(minimum, L), error(saddle, L)
    electric = e_sad - e_min
    formula = third(saddle, L) - third(minimum, L)
    elastic = (B_sad - B_min) / (2 * L**3)
    totals[atoms] = electric + elastic
    print(f"--- {atoms} atoms, L = {L:.3f} nm")
    print(f"leading error of each state: {1e3 * leading(2, L):.1f} meV")
    print(f"full Coulomb error min, saddle: {1e3 * e_min:.2f},"
          f" {1e3 * e_sad:.2f} meV")
    print(f"barrier, Coulomb: sum {1e3 * electric:.3f},"
          f" L^-3 formula {1e3 * formula:.3f} meV")
    print(f"barrier, elastic, fixed cell: {1e3 * elastic:.3f} meV")
    print(f"barrier, total image error: {1e3 * totals[atoms]:.3f} meV")
assert abs(leading(2, L0)) > 10 * abs(totals[216])

V0 = L0**3
free_elastic = (B_sad - S_sad - B_min + S_min) / (2 * V0)
single = ([1.0], [np.zeros(3)], width)
escape = error(single, L0) - error(minimum, L0)
partner = error(partner_sad, L0) - error(partner_min, L0)
thermal = const.k * 1000 / const.e
print("--- further cases, 216 atoms")
print(f"elastic barrier error, zero-stress cell: {1e3*free_elastic:.3f} meV")
print(f"one carrier lost to band at saddle: {1e3 * escape:.1f} meV")
print(f"fixed -1 partner, 0.24 to 0.32 nm: {1e3 * partner:.3f} meV")
print(f"lobes x minus z, cell 1:1:1.5: {1e3 * tetragonal:.3f} meV")
print(f"lobes [111] minus [001], cubic: {1e3 * cubic:.3f} meV")
print(f"rate factor exp(total/kT) at 1000 K: "
      f"{np.exp(totals[216] / thermal):.3f}")
print("--- tests on the spring crystal (spring units)")
print("B from relaxation:", *[f"{b:.4f}" for b in lattice_B])
print("B from formula:   ", *[f"{b:.4f}" for b in theory_B])
print("--- effects outside the L^-3 model")
print(f"saddle L^-5 remainder, 216 atoms: {1e3 * remainder[0]:.4f} meV")
print(f"ratio of remainder at L and 2L: {remainder[0] / remainder[1]:.2f}")
print(f"dispersive screening, k0 = {k_screen:.0f} /nm: min {1e3*shifts[0]:.3f},"
      f" saddle {1e3*shifts[1]:.3f} meV")

# rough orbital overlap: periodic zero-range wells at the zone centre
mass, depth_min, depth_sad = 0.3, 0.5, 0.3
kinetic = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18
distances = np.linalg.norm(integer_vectors((9, 9, 9)), axis=1)


def overlap_shift(depth, L):
    bare = np.sqrt(depth / kinetic)
    R = distances * L
    dressed = brentq(lambda s: s - bare - np.sum(np.exp(-s * R) / R),
                     bare, bare + 20 / L)
    return -kinetic * (dressed**2 - bare**2)


print(f"well model: mass {mass} m_e, depths {depth_min}, {depth_sad} eV")
for atoms in (216, 512):
    low = overlap_shift(depth_min, sides[atoms])
    high = overlap_shift(depth_sad, sides[atoms])
    print(f"overlap shift/electron, {atoms} atoms: min {1e3 * low:.1f},"
          f" saddle {1e3 * high:.1f} meV")
print("all tests passed")
```

Running it gives:

```
Inputs (rough Si constants, round defect parameters)
dielectric constant 11.7; charge +2 e
C11, C12, C44 [GPa]: 166.0 64.0 80.0
Gaussian width 0.15 nm; lobe distance 0.24 nm
elastic dipole, minimum: diagonal 4.0 eV
elastic dipole, saddle: diagonal 8.0 eV, off-diagonal 3.0 eV
Madelung constant, cubic cell: 2.837297
qQ-p^2 minimum, saddle [e^2 nm^2]: 0.2700, 0.3276
B minimum, saddle [eV nm^3]: 0.01068, 0.06120
--- 64 atoms, L = 1.086 nm
leading error of each state: -643.1 meV
full Coulomb error min, saddle: -588.75, -577.71 meV
barrier, Coulomb: sum 11.044, L^-3 formula 11.592 meV
barrier, elastic, fixed cell: 19.721 meV
barrier, total image error: 30.766 meV
--- 216 atoms, L = 1.629 nm
leading error of each state: -428.7 meV
full Coulomb error min, saddle: -412.63, -409.26 meV
barrier, Coulomb: sum 3.362, L^-3 formula 3.435 meV
barrier, elastic, fixed cell: 5.843 meV
barrier, total image error: 9.205 meV
--- 512 atoms, L = 2.172 nm
leading error of each state: -321.5 meV
full Coulomb error min, saddle: -314.75, -313.32 meV
barrier, Coulomb: sum 1.432, L^-3 formula 1.449 meV
barrier, elastic, fixed cell: 2.465 meV
barrier, total image error: 3.897 meV
--- further cases, 216 atoms
elastic barrier error, zero-stress cell: -9.488 meV
one carrier lost to band at saddle: 309.5 meV
fixed -1 partner, 0.24 to 0.32 nm: -5.032 meV
lobes x minus z, cell 1:1:1.5: 4.234 meV
lobes [111] minus [001], cubic: -0.184 meV
rate factor exp(total/kT) at 1000 K: 1.113
--- tests on the spring crystal (spring units)
B from relaxation: 0.3142 0.9433 0.3334
B from formula:    0.3137 0.9416 0.3333
--- effects outside the L^-3 model
saddle L^-5 remainder, 216 atoms: -0.0730 meV
ratio of remainder at L and 2L: 31.74
dispersive screening, k0 = 10 /nm: min -6.544, saddle -6.544 meV
well model: mass 0.3 m_e, depths 0.5, 0.3 eV
overlap shift/electron, 216 atoms: min -84.7, saddle -127.2 meV
overlap shift/electron, 512 atoms: min -22.0, saddle -44.5 meV
all tests passed
```
